# Numerical Renormalization of the Symmetric Anderson Impurity and Its Entropy Flow: verification in Python

```python
"""
Result under test: the impurity entropy of the symmetric Anderson model falls,
on cooling, from ln 4 through a plateau at ln 2 to zero (units of k_B).
Symbols: U repulsion, gamma hybridization half width, D half bandwidth,
eps impurity level (-U/2 when symmetric), LAM discretization parameter.
Energies and k_B*T are in meV. T*chi is in units of (g mu_B)^2 / k_B.
The impurity part is (impurity + chain) minus (chain alone).
T_L is the scale defined by chi(T=0) = (g mu_B)^2 / (4 k_B T_L).
"""
import numpy as np
import mpmath as mp
from scipy.constants import k, e, hbar, physical_constants
from scipy.integrate import quad

KB = k / e * 1e3                                   # meV per K
MU_B = physical_constants["Bohr magneton in eV/T"][0] * 1e3
HBAR = hbar / e * 1e3                              # meV s
LAM = 3.0
A_LAM = 0.5 * np.log(LAM) * (1 + 1 / LAM) / (1 - 1 / LAM)
LN2, LN4 = np.log(2), np.log(4)

# Site states: empty, up, down, up+down; entries are (N_up, N_down).
SITE = [(0, 0), (1, 0), (0, 1), (1, 1)]
# Creation on a site, for each spin: (from state, to state, amplitude).
RAISE = [[(0, 1, 1.0), (2, 3, 1.0)], [(0, 2, 1.0), (1, 3, -1.0)]]
SPIN_STEP = [(1, 0), (0, 1)]
FIRST_FULL_SHELL = 3       # largest shell that is always free of truncation


def chain_hops(n_sites, D):
    n = np.arange(n_sites - 1)
    root = np.sqrt((1 - LAM ** (-2.0 * n - 1)) * (1 - LAM ** (-2.0 * n - 3)))
    return D * (1 + 1 / LAM) / 2 * (1 - LAM ** (-n - 1.0)) * LAM ** (-n / 2) / root


def impurity_hop(gamma, D):
    return np.sqrt(2 * gamma * D * A_LAM / np.pi)


def shell_scale(m, D):
    return D * (1 + 1 / LAM) / 2 * LAM ** (-(m - 1) / 2)


def chain_levels(hops):
    return np.linalg.eigvalsh(np.diag(hops, 1) + np.diag(hops, -1))


def level_entropy(x):
    w = np.exp(-np.abs(x))
    return np.log1p(w) + np.abs(x) * w / (1 + w)


def free_thermo(levels, T):
    """Entropy and <Sz^2> of free electrons with two spin species."""
    w = np.exp(-np.abs(levels) / T)
    return 2 * level_entropy(levels / T).sum(), 0.5 * (w / (1 + w) ** 2).sum()


def boltzmann_entropy(energies, T):
    w = np.exp(-(energies - energies.min()) / T)
    p = w / w.sum()
    return np.log(w.sum()) + (p * (energies - energies.min())).sum() / T


def nrg(U, gamma, D, n_shells, n_keep, eps=None):
    """Return T, impurity entropy, impurity T*chi, and last-shell spectrum."""
    eps = -U / 2 if eps is None else eps
    band = chain_hops(n_shells, D)
    one = np.ones((1, 1))
    energy = {(0, 0): np.array([0.0]), (1, 0): np.array([eps]),
              (0, 1): np.array([eps]), (1, 1): np.array([2 * eps + U])}
    create = [{(0, 0): one, (0, 1): one}, {(0, 0): one, (1, 0): -one}]
    rows_out, levels = [], None
    for shell, hop in enumerate([impurity_hop(gamma, D), *band]):
        sectors = {(a + u, b + d) for a, b in energy for u, d in SITE}
        parts, values, vectors = {}, {}, {}
        for q in sectors:
            start, parts[q] = 0, {}
            for s, (u, d) in enumerate(SITE):
                p = (q[0] - u, q[1] - d)
                if p in energy:
                    stop = start + len(energy[p])
                    parts[q][s] = (slice(start, stop), p)
                    start = stop
            h = np.zeros((start, start))
            for sl, p in parts[q].values():
                h[sl, sl] = np.diag(energy[p])
            for spin in (0, 1):
                for s_from, s_to, amp in RAISE[spin]:
                    if s_from in parts[q] and s_to in parts[q]:
                        cols = parts[q][s_from][0]
                        rows, p_low = parts[q][s_to]
                        # An old-site operator passes the new-site electrons.
                        sign = (-1) ** sum(SITE[s_from])
                        block = hop * sign * amp * create[spin][p_low].T
                        h[rows, cols] = block
                        h[cols, rows] = block.T
            values[q], vectors[q] = np.linalg.eigh(h)
        ground = min(v[0] for v in values.values())
        values = {q: v - ground for q, v in values.items()}
        flat = np.concatenate([values[q] for q in values])
        sz2 = np.concatenate([np.full(len(values[q]), (q[0] - q[1]) ** 2 / 4)
                              for q in values])
        levels = np.sort(flat)

        if shell >= FIRST_FULL_SHELL:
            grid = range(-3, shell + 1) if shell == FIRST_FULL_SHELL else [shell]
            bath = chain_levels(band[:shell])
            for m in grid:
                T = shell_scale(m, D)
                w = np.exp(-flat / T)
                s_bath, sz2_bath = free_thermo(bath, T)
                rows_out.append((T, boltzmann_entropy(flat, T) - s_bath,
                                 (w * sz2).sum() / w.sum() - sz2_bath))

        cut = np.inf
        if len(levels) > n_keep:
            i = n_keep                       # do not cut through a multiplet
            while (i < len(levels) and
                   levels[i] - levels[i - 1] < 1e-6 * shell_scale(shell, D)):
                i += 1
            if i < len(levels):
                cut = (levels[i] + levels[i - 1]) / 2
        energy = {q: v[v < cut] for q, v in values.items() if v[0] < cut}
        vectors = {q: vectors[q][:, :len(energy[q])] for q in energy}
        create = [{}, {}]
        for spin, (du, dd) in enumerate(SPIN_STEP):
            for q in energy:
                q2 = (q[0] + du, q[1] + dd)
                if q2 in energy:
                    m = np.zeros((len(energy[q2]), len(energy[q])))
                    for s_from, s_to, amp in RAISE[spin]:
                        if s_from in parts[q] and s_to in parts[q2]:
                            left = vectors[q2][parts[q2][s_to][0]]
                            m += amp * left.T @ vectors[q][parts[q][s_from][0]]
                    create[spin][q] = m
    data = np.array(rows_out).reshape(-1, 3)
    return data[:, 0], data[:, 1], data[:, 2], levels


def smooth(y):
    """Remove even-odd alternation; cubics in ln T are left unchanged."""
    return np.convolve(y, [-1, 4, 10, 4, -1], "valid") / 16


def half_entropy_temperature(T, S):
    i = np.argmax(S < LN2 / 2)               # T is in descending order
    f = (S[i - 1] - LN2 / 2) / (S[i - 1] - S[i])
    return np.exp(np.log(T[i - 1]) + f * np.log(T[i] / T[i - 1]))


def exact_many_body(U, eps, hops):
    """Spectrum from Jordan-Wigner matrices; orbital 0 is the impurity."""
    modes = 2 * (len(hops) + 1)
    lower, z, one = np.array([[0., 1.], [0., 0.]]), np.diag([1., -1.]), np.eye(2)
    ops = []
    for j in range(modes):
        a = np.eye(1)
        for i in range(modes):
            a = np.kron(a, z if i < j else lower if i == j else one)
        ops.append(a)
    n_up, n_dn = ops[0].T @ ops[0], ops[1].T @ ops[1]
    h = eps * (n_up + n_dn) + U * n_up @ n_dn
    for site, t in enumerate(hops):
        for spin in (0, 1):
            jump = ops[2 * site + spin].T @ ops[2 * site + 2 + spin]
            h += t * (jump + jump.T)
    return np.linalg.eigvalsh(h)


def resonant_entropy(T, gamma, D):
    """Continuum U=0 impurity entropy from the change in density of states."""
    def integrand(x):
        w = gamma * np.sinh(x)
        a = w - gamma / np.pi * np.log((D + w) / (D - w))
        slope = 1 - 2 * gamma * D / np.pi / (D * D - w * w)
        density = gamma / np.pi * slope / (a * a + gamma * gamma)
        return density * level_entropy(w / T) * gamma * np.cosh(x)
    top = np.arcsinh(min(0.99 * D, 40 * T) / gamma)
    return 4 * quad(integrand, 0, top, limit=200)[0]


def kondo_scale(U, gamma):
    return np.sqrt(U * gamma / 2) * np.exp(-np.pi * U / (8 * gamma)
                                         + np.pi * gamma / (2 * U))


def scale_from_chi(T, t_chi, guess):
    low = (T > 0.02 * guess) & (T < 0.08 * guess)
    return T[low].sum() / (4 * t_chi[low].sum())


def dot_entropy(T, U, spacing=None):
    """Isolated dot in mid-valley with one orbital, or two if spacing given."""
    upper = [0] if spacing is None else [0, 1, 2]
    ways = [1, 2, 1]
    levels = [U / 2 * (a + b - 1) ** 2 + (spacing or 0) * b
              for a in range(3) for b in upper for _ in range(ways[a] * ways[b])]
    return boltzmann_entropy(np.array(levels), T)


# Example parameters: rough values for a gate-defined GaAs quantum dot.
U, GAMMA, D, KEEP, SHELLS = 2.0, 0.1, 10.0, 400, 36
T_USE, SPACING, G_FACTOR, FIELD, OFFSET = 0.1, 1.0, 0.44, 0.1, 0.2

# Wilson hoppings against Lanczos on the discretized band.
mp.mp.dps = 60
lam = mp.mpf(3)
star = [(sg * (1 + 1 / lam) / 2 * lam ** -j, mp.sqrt((1 - 1 / lam) / 2 * lam ** -j))
        for j in range(50) for sg in (1, -1)]
vec, old, t_old, lanczos = [g for _, g in star], [mp.mpf(0)] * 100, mp.mpf(0), []
for _ in range(12):
    new = [en * v - t_old * o for (en, _), v, o in zip(star, vec, old)]
    t_old = mp.sqrt(sum(x * x for x in new))
    old, vec = vec, [x / t_old for x in new]
    lanczos.append(float(t_old))
hop_error = np.max(np.abs(np.array(lanczos) / chain_hops(13, 1.0) - 1))
assert hop_error < 1e-10

# Hybridization lost by discretization, from the explicit sum over intervals.
j = np.arange(60)
e_j, omega = (1 + 1 / LAM) / 2 * LAM ** (-1.0 * j), 1e-6
lost = ((1 - 1 / LAM) * LAM ** (-1.0 * j) * omega / (omega ** 2 + e_j ** 2)).sum()
lost /= np.pi / 2
assert abs(lost * A_LAM - 1) < 1e-3      # remaining log-periodic ripple

# Recursion with its fermion signs against direct diagonalization.
direct = exact_many_body(U, -U / 2, [impurity_hop(GAMMA, D), *chain_hops(3, D)])
recursive = nrg(U, GAMMA, D, 3, KEEP)[3]
spectrum_error = np.max(np.abs(direct - direct[0] - recursive))
assert spectrum_error < 1e-9

# Exchange: the two-site triplet sits exactly at -U/2, the singlet is lowest.
v_small = 0.02
exchange = -U / 2 - exact_many_body(U, -U / 2, [v_small])[0]
assert abs(exchange / (8 * v_small ** 2 / U) - 1) < 0.01

# U=0: truncated many-body flow against one-particle levels and the continuum.
T0, S0_raw, _, _ = nrg(0.0, GAMMA, D, 22, KEEP)
free_error = 0.0
for shell in range(4, 22):
    T = shell_scale(shell, D)
    hops = chain_hops(shell + 1, D)
    full = chain_levels(np.array([impurity_hop(GAMMA, D), *hops]))
    exact = free_thermo(full, T)[0] - free_thermo(chain_levels(hops), T)[0]
    free_error = max(free_error, abs(exact - S0_raw[shell + 3]))
assert free_error < 0.01                 # truncation to KEEP states
T0, S0 = T0[2:-2], smooth(S0_raw)
continuum_error = max(abs(s - resonant_entropy(t, GAMMA, D))
                      for t, s in zip(T0, S0) if t < D / 15)
assert continuum_error < 0.02            # coarse LAM and smoothing over shells

# Main flow.
T_raw, S_raw, chi_raw, _ = nrg(U, GAMMA, D, SHELLS, KEEP)
T, S, t_chi = T_raw[2:-2], smooth(S_raw), smooth(chi_raw)
T_L = kondo_scale(U, GAMMA)
slope = np.gradient(S, np.log(T))
window = np.where((T > 10 * T_L) & (T < U / 10))[0]
flat_at = window[np.argmin(np.abs(slope[window]))]
free_slope = np.gradient(S0, np.log(T0))[np.argmin(np.abs(S0 - LN2))]
assert abs(S[0] - LN4) < 0.01
assert abs(S[flat_at] - LN2) < 0.03      # logarithmic exchange corrections
assert abs(S[-1]) < 0.01
assert np.all(np.diff(S) < 0.01)         # no rise on cooling beyond numerics
assert free_slope > 5 * abs(slope[flat_at])   # U=0 has no such plateau
hot = T > U
atomic_error = max(abs(s - dot_entropy(t, U)) for t, s in zip(T[hot], S[hot]))
assert atomic_error < 0.06               # level broadening of order gamma/kT
S_small = smooth(nrg(U, GAMMA, D, SHELLS, 260)[1])
keep_error = np.max(np.abs(S - S_small))
assert keep_error < 0.03

# Low-temperature scale, at two coupling ratios and two bandwidths.
T_L_nrg = scale_from_chi(T, t_chi, T_L)
T_half = half_entropy_temperature(T, S)
G2, D2 = 0.2, 100.0
Tb, Sb, chib, _ = nrg(U, G2, D2, 28, KEEP)
Tb, Sb, chib = Tb[2:-2], smooth(Sb), smooth(chib)
T_L2 = kondo_scale(U, G2)
T_L2_nrg = scale_from_chi(Tb, chib, T_L2)
T_half2 = half_entropy_temperature(Tb, Sb)
# Finite chain end, terms of order T^2 and finite D each cost several percent.
assert abs(T_L_nrg / T_L - 1) < 0.25 and abs(T_L2_nrg / T_L2 - 1) < 0.25
assert abs((T_half / T_L) / (T_half2 / T_L2) - 1) < 0.20

# Gate offset: the crossover rises by exp(pi*offset^2/(2*gamma*U)).
def offset_factor(offset, gamma):
    return np.exp(np.pi * offset ** 2 / (2 * gamma * U))

Tc, Sc, _, _ = nrg(U, G2, D2, 28, KEEP, eps=-U / 2 + 0.4)
shift_nrg = half_entropy_temperature(Tc[2:-2], smooth(Sc)) / T_half2
assert abs(shift_nrg / offset_factor(0.4, G2) - 1) < 0.15

# Lowest-order spin relaxation by lead electrons, against the golden rule.
kT = KB * T_USE
rho_J = 8 * GAMMA / (np.pi * U)
relax_time = HBAR / (np.pi * rho_J ** 2 * kT)
overlap = quad(lambda x: kT / (4 * np.cosh(x / 2) ** 2), -40, 40)[0]
golden = 2 * (2 * np.pi / HBAR) * (rho_J / 2) ** 2 * overlap
assert abs(golden * relax_time - 1) < 1e-6

S_use = np.interp(np.log(kT), np.log(T[::-1]), S[::-1])
zeeman = G_FACTOR * MU_B * FIELD
print(f"U, Gamma, D = {U}, {GAMMA}, {D} meV")
print(f"Lambda = {LAM}, kept states = {KEEP}, shells = {SHELLS}")
print(f"A_Lambda = {A_LAM:.5f}; hybridization ratio from sum = {lost:.5f}")
print(f"impurity hop = {impurity_hop(GAMMA, D):.5f} meV")
print("first hoppings =", np.round(chain_hops(5, D), 5), "meV")
print(f"largest relative hopping error = {hop_error:.1e}")
print(f"largest level error, 4 orbitals = {spectrum_error:.1e} meV")
print(f"two-site exchange, V=0.02 meV: {exchange:.6e} meV")
print(f"second-order exchange: {8 * v_small ** 2 / U:.6e} meV")
print(f"U=0 entropy error, same chain = {free_error:.5f} k_B")
print(f"U=0 entropy error, continuum = {continuum_error:.5f} k_B")
print(f"ln 4 = {LN4:.4f}, ln 2 = {LN2:.4f}")
print("T (K)        S_imp (k_B)   T*chi ((g mu_B)^2/k_B)")
for i in sorted(set(range(0, len(T), 3)) | {len(T) - 1}):
    print(f"{T[i] / KB:.4e}   {S[i]:8.4f}      {t_chi[i]:8.4f}")
print(f"plateau: T = {T[flat_at] / KB:.4f} K, S = {S[flat_at]:.4f} k_B")
print(f"dS/dlnT: plateau {slope[flat_at]:.4f}, U=0 near ln2 {free_slope:.4f} k_B")
print(f"largest change, 260 to 400 kept states = {keep_error:.5f} k_B")
print(f"largest gap to isolated dot for kT > U = {atomic_error:.4f} k_B")
print(f"T_L formula = {T_L / KB * 1e3:.4f} mK = {T_L * 1e3:.4f} ueV")
print(f"T_L from NRG chi = {T_L_nrg / KB * 1e3:.4f} mK")
print(f"half-entropy T (S = ln2/2) = {T_half / KB * 1e3:.4f} mK")
print(f"second case: Gamma = {G2} meV, D = {D2} meV")
print(f"  T_L formula, NRG = {T_L2 / KB * 1e3:.3f}, {T_L2_nrg / KB * 1e3:.3f} mK")
print(f"half-entropy T / T_L: {T_half / T_L:.4f}, second {T_half2 / T_L2:.4f}")
print(f"offset 0.4 meV, second case: NRG factor {shift_nrg:.3f}, "
      f"formula {offset_factor(0.4, G2):.3f}")
print(f"use temperature = {T_USE} K, kT = {kT * 1e3:.3f} ueV")
print(f"S_imp at use temperature = {S_use:.4f} k_B")
print(f"orbital spacing = {SPACING} meV; isolated dot entropy, 1 / 2 orbitals:")
for temp in (T_USE, 5.0, U / KB):
    print(f"  {temp:.2f} K: {dot_entropy(KB * temp, U):.4f} / "
          f"{dot_entropy(KB * temp, U, SPACING):.4f} k_B")
print(f"Zeeman splitting, |g|={G_FACTOR}, {FIELD} T = {zeeman * 1e3:.3f} ueV")
print(f"free-spin entropy in that field at {T_USE} K = "
      f"{boltzmann_entropy(np.array([0.0, zeeman]), kT):.4f} k_B")
print(f"offset {OFFSET} meV multiplies T_L by {offset_factor(OFFSET, GAMMA):.3f}")
print(f"rho*J = {rho_J:.4f}; lowest-order spin relaxation time = "
      f"{relax_time * 1e9:.3f} ns")
print("every check passed")
```

Printed output:

```
U, Gamma, D = 2.0, 0.1, 10.0 meV
Lambda = 3.0, kept states = 400, shells = 36
A_Lambda = 1.09861; hybridization ratio from sum = 0.91036
impurity hop = 0.83630 meV
first hoppings = [5.547   3.49371 2.14482 1.26748] meV
largest relative hopping error = 4.4e-16
largest level error, 4 orbitals = 4.6e-14 meV
two-site exchange, V=0.02 meV: 1.597448e-03 meV
second-order exchange: 1.600000e-03 meV
U=0 entropy error, same chain = 0.00093 k_B
U=0 entropy error, continuum = 0.00152 k_B
ln 4 = 1.3863, ln 2 = 0.6931
T (K)        S_imp (k_B)   T*chi ((g mu_B)^2/k_B)
2.3209e+02     1.3852        0.1280
4.4666e+01     1.3636        0.1392
8.5959e+00     1.1540        0.1831
1.6543e+00     0.7302        0.2150
3.1837e-01     0.6898        0.2063
6.1270e-02     0.6752        0.1918
1.1791e-02     0.6461        0.1668
2.2693e-03     0.5557        0.1216
4.3672e-04     0.3217        0.0563
8.4047e-05     0.0899        0.0138
1.6175e-05     0.0178        0.0027
3.1128e-06     0.0034        0.0005
1.7972e-06     0.0020        0.0003
plateau: T = 0.1838 K, S = 0.6850 k_B
dS/dlnT: plateau 0.0085, U=0 near ln2 0.3603 k_B
largest change, 260 to 400 kept states = 0.00424 k_B
largest gap to isolated dot for kT > U = 0.0260 k_B
T_L formula = 1.5410 mK = 0.1328 ueV
T_L from NRG chi = 1.5136 mK
half-entropy T (S = ln2/2) = 0.5051 mK
second case: Gamma = 0.2 meV, D = 100.0 meV
  T_L formula, NRG = 119.644, 121.301 mK
half-entropy T / T_L: 0.3278, second 0.3340
offset 0.4 meV, second case: NRG factor 1.835, formula 1.874
use temperature = 0.1 K, kT = 8.617 ueV
S_imp at use temperature = 0.6798 k_B
orbital spacing = 1.0 meV; isolated dot entropy, 1 / 2 orbitals:
  0.10 K: 0.6931 / 0.6931 k_B
  5.00 K: 0.9943 / 1.3400 k_B
  23.21 K: 1.3560 / 2.4416 k_B
Zeeman splitting, |g|=0.44, 0.1 T = 2.547 ueV
free-spin entropy in that field at 0.1 K = 0.6823 k_B
offset 0.2 meV multiplies T_L by 1.369
rho*J = 0.1273; lowest-order spin relaxation time = 1.500 ns
every check passed
```
